# Transport and quantum lifetimes for screened Coulomb scattering in doped GaAs: a numerical check

```python
"""Born lifetimes for a screened Coulomb centre in three dimensions.

Result under test:
    tau_tr / tau_q = b^2 / (2 [(1 + b) ln(1 + b) - b]),   b = 4 k^2 / qs^2
tau_q : quantum lifetime (every collision counts once)
tau_tr: transport lifetime (each collision weighted by 1 - cos(theta))
k     : carrier wave number;  qs: screening wave number
Example: degenerate n-type GaAs. SI units inside, engineering units in print.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

hbar, e, kB, eps0 = const.hbar, const.e, const.k, const.epsilon_0
pi = np.pi

# Rough typical GaAs parameters
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_meV, nonparab_per_eV = 36.0, 0.6
density = 1e24                      # electrons and donors, m^-3
mass = mass_ratio * const.m_e
eps = eps_static * eps0
bohr = 4 * pi * eps * hbar**2 / (mass * e**2)   # effective Bohr radius
nodes, weights = np.polynomial.legendre.leggauss(600)


def ratio_formula(b):
    return b**2 / (2 * ((1 + b) * np.log1p(b) - b))


def closed_lifetimes(k, qs2, centres):
    """Closed-form Born lifetimes (tau_q, tau_tr) in seconds."""
    b = 4 * k**2 / qs2
    sigma = 16 * pi / (bohr**2 * qs2**2 * (1 + b))
    tau_q = 1 / (centres * hbar * k / mass * sigma)
    return tau_q, tau_q * ratio_formula(b)


def golden_lifetimes(k, screening, centres, m=mass, overlap=None):
    """Golden-rule angular quadrature; screening(q) returns qs^2."""
    q = k * np.sqrt(2 * (1 - nodes))
    potential = e**2 / (eps * (q**2 + screening(q)))
    strength = potential**2 * (1 if overlap is None else overlap(nodes))
    pre = centres * 2 * pi / hbar * m * k / (2 * pi**2 * hbar**2) / 2
    rate_q = pre * np.sum(weights * strength)
    rate_tr = pre * np.sum(weights * strength * (1 - nodes))
    return 1 / rate_q, 1 / rate_tr


def fermi_values(n):
    k = (3 * pi**2 * n)**(1 / 3)
    return k, 4 * k / (pi * bohr), (hbar * k)**2 / (2 * mass)


def mobility(tau, m=mass):
    return e * tau / m * 1e4        # cm2/Vs


kF, qs2, EF = fermi_values(density)
qs = np.sqrt(qs2)
b = 4 * kF**2 / qs2
vF = hbar * kF / mass
ratio = ratio_formula(b)
tau_q, tau_tr = closed_lifetimes(kF, qs2, density)

# Fourier transform of the screened potential, from its radial integral
for q_test in (0.1, 0.5):           # nm^-1
    kap = qs * 1e-9
    radial = quad(lambda r: np.exp(-kap * r) * np.sin(q_test * r) / q_test,
                  0, 40 / kap, limit=400)[0]
    assert abs(radial * (q_test**2 + kap**2) - 1) < 1e-7

# Thomas-Fermi screening from a finite difference of the electron density


def electron_density(energy):
    return (2 * mass * energy)**1.5 / (3 * pi**2 * hbar**3)


dE = 1e-4 * EF
slope = (electron_density(EF + dE) - electron_density(EF - dE)) / (2 * dE)
assert abs(e**2 / eps * slope / qs2 - 1) < 1e-6
assert abs(b / (pi * kF * bohr) - 1) < 1e-12

# Closed lifetimes against the golden-rule quadrature, absolute values
for k_scale in (0.2, 1.0, 3.0):
    exact = golden_lifetimes(k_scale * kF, lambda q: qs2, density)
    closed = closed_lifetimes(k_scale * kF, qs2, density)
    assert np.allclose(exact, closed, rtol=1e-8, atol=0)

# Collision integral acting on a cosine-shaped shift, on a fixed lab grid
mu0 = 0.6
phi = 2 * pi * np.arange(400) / 400
cos_between = (mu0 * nodes[:, None] + np.sqrt(1 - mu0**2)
               * np.sqrt(1 - nodes[:, None]**2) * np.cos(phi))
kernel = 1 / (1 + b * (1 - cos_between) / 2)**2
collision = np.sum(weights * np.mean(kernel, axis=1) * (nodes - mu0))
relax = quad(lambda c: (1 - c) / (1 + b * (1 - c) / 2)**2, -1, 1)[0]
assert abs(collision / (-mu0 * relax) - 1) < 1e-7

# Limits, monotonic rise and the median deflection angle
x = sp.symbols('x', positive=True)
log_series = sum((-1)**(j + 1) * x**j / sp.Integer(j) for j in range(1, 8))
bracket_series = sp.expand((1 + x) * log_series - x)
small = sp.series(1 / sp.expand(2 * bracket_series / x**2), x, 0, 3).removeO()
assert sp.simplify(small - (1 + x / 3 - x**2 / 18)) == 0
assert abs(ratio_formula(1e7) / (1e7 / (2 * (np.log(1e7) - 1))) - 1) < 1e-5
assert np.all(np.diff(ratio_formula(np.logspace(-2, 5, 300))) > 0)
cos_half = b / (2 + b)
near = quad(lambda c: (1 + b * (1 - c) / 2)**-2, cos_half, 1)[0]
total = quad(lambda c: (1 + b * (1 - c) / 2)**-2, -1, 1)[0]
assert abs(near / total - 0.5) < 1e-9


# Partial waves for V = -g exp(-qs r)/r in effective atomic units
def phase_shifts(g_values, k, kappa, l_count=25, step=0.001):
    l = np.arange(l_count)[None, :]
    g = np.array(g_values, float)[:, None]
    r0, r_end = 1e-4, 12.0
    count = int(np.ceil(np.log(r_end / r0) / step))
    h = np.log(r_end / r0) / count
    u = np.ones((len(g_values), l_count))
    p = (l + 1) / r0 - g / (l + 1)
    centrifugal = l * (l + 1)

    def coefficient(r):
        return r * (centrifugal / r**2 - 2 * g * np.exp(-kappa * r) / r
                    - k**2)

    r, c0 = r0, coefficient(r0)
    for i in range(count):
        rm, r1 = r0 * np.exp((i + 0.5) * h), r0 * np.exp((i + 1) * h)
        cm, c1 = coefficient(rm), coefficient(r1)
        u1, p1 = r * p, c0 * u
        u2, p2 = rm * (p + h / 2 * p1), cm * (u + h / 2 * u1)
        u3, p3 = rm * (p + h / 2 * p2), cm * (u + h / 2 * u2)
        u4, p4 = r1 * (p + h * p3), c1 * (u + h * u3)
        u = u + h / 6 * (u1 + 2 * u2 + 2 * u3 + u4)
        p = p + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
        r, c0 = r1, c1
    z, orders = k * r, np.arange(l_count)
    j, y = spherical_jn(orders, z), spherical_yn(orders, z)
    f, fp = r * j, j + z * spherical_jn(orders, z, derivative=True)
    n, n_p = r * y, y + z * spherical_yn(orders, z, derivative=True)
    return np.arctan((u * fp - p * f) / (u * n_p - p * n))


def wave_sections(delta, k):
    l = np.arange(delta.shape[1])
    full = 4 * pi / k**2 * np.sum((2 * l + 1) * np.sin(delta)**2, axis=1)
    diff = np.sin(delta[:, :-1] - delta[:, 1:])**2
    return full, 4 * pi / k**2 * np.sum((l[:-1] + 1) * diff, axis=1)


k_eff, qs_eff, weak = kF * bohr, qs * bohr, 0.02
delta = phase_shifts([1, -1, weak, -weak], k_eff, qs_eff)
sec_q, sec_tr = wave_sections(delta, k_eff)
born_section = 16 * pi / (qs_eff**4 * (1 + b))
weak_q = (sec_q[2] + sec_q[3]) / 2 / weak**2
weak_ratio = (sec_q[2] + sec_q[3]) / (sec_tr[2] + sec_tr[3])
assert abs(weak_q / born_section - 1) < 2e-3
assert abs(weak_ratio / ratio - 1) < 2e-3
degeneracy = 2 * np.arange(delta.shape[1]) + 1
friedel = 2 / pi * np.sum(degeneracy * delta, axis=1)
assert abs((friedel[2] - friedel[3]) / (2 * weak) - 1) < 2e-3
coarse = phase_shifts([1, -1], k_eff, qs_eff, l_count=18, step=0.002)
coarse_q, coarse_tr = wave_sections(coarse, k_eff)
wave_ratio = sec_q[:2] / sec_tr[:2]
wave_shift = np.max(np.abs(coarse_q / coarse_tr - wave_ratio))
assert wave_shift < 2e-3
wave_mobility = mobility(1 / (density * vF * sec_tr[:2] * bohr**2))


# Static Lindhard screening
def lindhard(t):
    return 0.5 + (1 - t**2) / (4 * t) * np.log(np.abs((1 + t) / (1 - t)))


direct = quad(lambda s: s * np.log(abs((s + 0.6) / (s - 0.6))), 0, 1,
              points=[0.6], limit=200)[0] / 1.2
assert abs(direct / lindhard(0.6) - 1) < 1e-6
lind_q, lind_tr = golden_lifetimes(
    kF, lambda q: qs2 * lindhard(q / (2 * kF)), density)

# Nonparabolic band: heavier mass, stronger screening, s-p Bloch overlap
alpha = nonparab_per_eV / e
E_np = (-1 + np.sqrt(1 + 4 * alpha * EF)) / (2 * alpha)
m_np = mass * (1 + 2 * alpha * E_np)
p_part = alpha * E_np / (1 + 2 * alpha * E_np)
dk = 1e-5 * kF


def band_energy(k):
    parabolic = (hbar * k)**2 / (2 * mass)
    return (-1 + np.sqrt(1 + 4 * alpha * parabolic)) / (2 * alpha)


v_np = (band_energy(kF + dk) - band_energy(kF - dk)) / (2 * dk * hbar)
assert abs(hbar * kF / v_np / m_np - 1) < 1e-6
np_q, np_tr = golden_lifetimes(
    kF, lambda q: qs2 * m_np / mass, density, m_np,
    lambda c: (1 - p_part + p_part * c)**2)


# Thermal averages with screening from the thermal density response
def thermal(T):
    kT = kB * T

    def grid(chem):
        low = max(-chem / kT, -40.0)
        high = max(-chem / kT, 0.0) + 40.0
        h = (high - low) / 20000
        s = low + h * (np.arange(20000) + 0.5)
        return chem + kT * s, h / (4 * np.cosh(s / 2)**2)

    def excess(chem):
        energy, w = grid(chem)
        return np.sum((energy / EF)**1.5 * w) - 1

    chem = brentq(excess, -30 * kT, 2 * EF, xtol=1e-29)
    energy, w = grid(chem)
    qs2_T = qs2 * np.sum(np.sqrt(energy / EF) * w)
    k = np.sqrt(2 * mass * energy) / hbar
    tq, tt = closed_lifetimes(k, qs2_T, density)
    norm = np.sum(energy**1.5 * w)
    return (chem, qs2_T, np.sum(energy**1.5 * w * tq) / norm,
            np.sum(energy**1.5 * w * tt) / norm)


temps = (4.2, 77.0, 300.0)
heat = {T: thermal(T) for T in temps}
assert abs(heat[4.2][3] / heat[4.2][2] / ratio - 1) < 1e-3
debye = density * e**2 / (eps * kB * 1e5)
assert abs(thermal(1e5)[1] / debye - 1) < 2e-3

# Polar optical phonons: unscreened single-particle rate at energy EF
omega = phonon_meV * 1e-3 * e / hbar
polar = 1 / eps_high - 1 / eps_static


def phonon_branch(sign):
    """Rate per unit occupation factor; sign +1 absorbs, -1 emits."""
    k_out = np.sqrt(kF**2 + sign * 2 * mass * omega / hbar)
    log_q = np.log((kF + k_out) / abs(kF - k_out))
    rate = e**2 * omega * polar / (4 * pi * eps0 * hbar * vF) * log_q
    angular = quad(lambda c: kF**2 / (kF**2 + k_out**2
                                      - 2 * kF * k_out * c), -1, 1)[0] / kF**2
    golden = (2 * pi / hbar * mass * k_out / (2 * pi**2 * hbar**2) / 2
              * e**2 * hbar * omega * polar / (2 * eps0) * angular)
    assert abs(golden / rate - 1) < 1e-7
    return rate


absorb, emit = phonon_branch(1), phonon_branch(-1)


def phonon_rate(T):
    kT, chem = kB * T, heat[T][0]
    bose = 1 / np.expm1(hbar * omega / kT)
    f_up = 1 / (np.exp((EF + hbar * omega - chem) / kT) + 1)
    f_down = 1 / (np.exp((EF - hbar * omega - chem) / kT) + 1)
    return absorb * (bose + f_up) + emit * (bose + 1 - f_down)


meV = 1e-3 * e
print(f"mass ratio {mass_ratio}, static permittivity {eps_static}")
print(f"high-frequency permittivity {eps_high}")
print(f"phonon energy {phonon_meV} meV, nonparabolicity {nonparab_per_eV} /eV")
print(f"electron and donor density {density*1e-6:.1e} cm^-3")
print(f"effective Bohr radius {bohr*1e9:.3f} nm")
print(f"Fermi wave number {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy {EF/meV:.2f} meV")
print(f"Fermi velocity {vF:.3e} m/s")
print(f"qs^2 {qs2*1e-18:.5f} nm^-2, qs {qs*1e-9:.4f} nm^-1")
print(f"screening length {1e9/qs:.3f} nm")
print(f"b {b:.4f}, ln(1+b) {np.log1p(b):.4f}")
print(f"(1+b)ln(1+b)-b {(1+b)*np.log1p(b)-b:.4f}")
print(f"RATIO tau_tr/tau_q {ratio:.4f}")
print(f"mean 1-cos(theta) {1/ratio:.4f}")
print(f"median deflection {np.degrees(np.arccos(cos_half)):.2f} degrees")
print(f"Born total cross-section {born_section*bohr**2*1e18:.2f} nm^2")
print(f"tau_q {tau_q*1e15:.2f} fs, tau_tr {tau_tr*1e15:.2f} fs")
print(f"transport mobility {mobility(tau_tr):.0f} cm2/Vs")
print(f"quantum mobility e tau_q/m {mobility(tau_q):.0f} cm2/Vs")
print("Other densities, Born, zero temperature:")
for n in (1e23, 1e25):
    k_n, qs2_n, E_n = fermi_values(n)
    b_n = 4 * k_n**2 / qs2_n
    t_n = closed_lifetimes(k_n, qs2_n, n)[1]
    print(f" {n*1e-6:.0e} cm^-3: b {b_n:.3f}, ratio {ratio_formula(b_n):.3f},"
          f" mobility {mobility(t_n):.0f} cm2/Vs, EF {E_n/meV:.1f} meV")
print("Beyond Born, partial waves:")
for i, name in enumerate(("attractive", "repulsive")):
    print(f" {name}: ratio {wave_ratio[i]:.4f},"
          f" mobility {wave_mobility[i]:.0f} cm2/Vs")
    print(f"  Friedel sum {friedel[i]:.4f}, s-wave shift {delta[i, 0]:.4f} rad")
print(f" ratio shift, coarser step and fewer waves {wave_shift:.1e}")
print(f" weak-potential ratio {weak_ratio:.4f} at strength {weak}")
print(f"Lindhard screening: ratio {lind_tr/lind_q:.4f},"
      f" mobility {mobility(lind_tr):.0f} cm2/Vs")
print(f"Nonparabolic band: ratio {np_tr/np_q:.4f},"
      f" mobility {mobility(np_tr, m_np):.0f} cm2/Vs")
print(f" Fermi-level mass ratio {m_np/const.m_e:.4f}, p part {p_part:.4f}")
print("Thermal averages, impurities only; then phonon rate:")
for T in temps:
    chem, qs2_T, tq, tt = heat[T]
    print(f" {T} K: kT/EF {kB*T/EF:.4f}, qs {np.sqrt(qs2_T)*1e-9:.4f} nm^-1")
    print(f"  <tau_tr>/<tau_q> {tt/tq:.4f}, mobility {mobility(tt):.0f} cm2/Vs")
    print(f"  phonon rate {phonon_rate(T)*1e-12:.3e} ps^-1")
print(f"impurity rates: quantum {1e-12/tau_q:.3f} ps^-1,"
      f" transport {1e-12/tau_tr:.3f} ps^-1")
print(f"broadening hbar/(2 tau_q) {hbar/(2*tau_q)/meV:.3f} meV,"
      f" over EF {hbar/(2*tau_q)/EF:.4f}")
print(f"kF times quantum mean free path {kF*vF*tau_q:.2f}")
print(f"donors in one screening sphere {density*4*pi/3/qs**3:.3f}")
print(f"n^(1/3) times Bohr radius {density**(1/3)*bohr:.3f}")
print("every check passed")
```

It prints:

```
mass ratio 0.067, static permittivity 12.9
high-frequency permittivity 10.9
phonon energy 36.0 meV, nonparabolicity 0.6 /eV
electron and donor density 1.0e+18 cm^-3
effective Bohr radius 10.189 nm
Fermi wave number 0.3094 nm^-1
Fermi energy 54.42 meV
Fermi velocity 5.345e+05 m/s
qs^2 0.03866 nm^-2, qs 0.1966 nm^-1
screening length 5.086 nm
b 9.9024, ln(1+b) 2.3890
(1+b)ln(1+b)-b 16.1432
RATIO tau_tr/tau_q 3.0371
mean 1-cos(theta) 0.3293
median deflection 33.70 degrees
Born total cross-section 29.72 nm^2
tau_q 62.96 fs, tau_tr 191.20 fs
transport mobility 5019 cm2/Vs
quantum mobility e tau_q/m 1653 cm2/Vs
Other densities, Born, zero temperature:
 1e+17 cm^-3: b 4.596, ratio 2.095, mobility 8251 cm2/Vs, EF 11.7 meV
 1e+19 cm^-3: b 21.334, ratio 4.737, mobility 3455 cm2/Vs, EF 252.6 meV
Beyond Born, partial waves:
 attractive: ratio 2.8240, mobility 4181 cm2/Vs
  Friedel sum 1.0461, s-wave shift 0.4150 rad
 repulsive: ratio 3.2118, mobility 6368 cm2/Vs
  Friedel sum -0.9558, s-wave shift -0.3428 rad
 ratio shift, coarser step and fewer waves 9.2e-05
 weak-potential ratio 3.0371 at strength 0.02
Lindhard screening: ratio 2.9674, mobility 4743 cm2/Vs
Nonparabolic band: ratio 3.0285, mobility 4831 cm2/Vs
 Fermi-level mass ratio 0.0712, p part 0.0298
Thermal averages, impurities only; then phonon rate:
 4.2 K: kT/EF 0.0067, qs 0.1966 nm^-1
  <tau_tr>/<tau_q> 3.0375, mobility 5020 cm2/Vs
  phonon rate 8.328e-43 ps^-1
 77.0 K: kT/EF 0.1219, qs 0.1953 nm^-1
  <tau_tr>/<tau_q> 3.1770, mobility 5283 cm2/Vs
  phonon rate 9.451e-02 ps^-1
 300.0 K: kT/EF 0.4750, qs 0.1753 nm^-1
  <tau_tr>/<tau_q> 4.8462, mobility 7622 cm2/Vs
  phonon rate 5.670e+00 ps^-1
impurity rates: quantum 15.884 ps^-1, transport 5.230 ps^-1
broadening hbar/(2 tau_q) 5.228 meV, over EF 0.0961
kF times quantum mean free path 10.41
donors in one screening sphere 0.551
n^(1/3) times Bohr radius 1.019
every check passed
```
